**Harmonic torsion of a methyl group on silicon, tested against the full hindered rotor**

For the potential $V=(V_3/2)(1-\cos3\phi)$ and a fixed frame, the small-oscillation angular frequency is $\omega=3\sqrt{V_3/(2I)}$. Here $\phi$ is the torsion angle from a minimum, $V_3$ the full barrier height and $I$ the methyl moment of inertia about the Si–C axis. The program asserts that $I$ agrees with a value from rotated Cartesian atoms, that the expansion agrees with numerical derivatives, and that $\omega$ agrees with the integrated nonlinear motion at small amplitude for three barriers. It also asserts that the hindered-rotor levels agree between two representations, and that the 0–1 spacing approaches $\hbar\omega-9B/4$ for a tall barrier, with $B=\hbar^2/(2I)$. Further assertions cover the angular spread, the thermal share above the barrier in a nearly classical case, the sixfold term and the free frame. For the rough inputs $V_3=0.07$ eV and $I=3.13$ u Å$^2$, the output gives $\hbar\omega=0.0205$ eV, or 165 cm$^{-1}$. Diagonalization gives a 0–1 spacing of 0.0189 eV, so the harmonic value is 8.7 percent too high relative to it. In this model 8 percent of the rotors are above the barrier at 300 K and 28 percent at 673 K.

## Verification by program

```python
"""Torsion of a methyl group on silicon, frame held fixed.

Result under test: for V(phi) = (V3/2)(1 - cos 3 phi) the small-oscillation
angular frequency about a minimum is omega = 3 sqrt(V3 / (2 I)).
phi : torsion angle from the minimum (rad)
V3  : barrier height from minimum to top (eV)
I   : moment of inertia of CH3 about the Si-C axis (u angstrom^2)
B   : rotational constant hbar^2 / (2 I) (eV)
Times inside the program are in hbar/eV, so a frequency is an energy in eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigvalsh, eigh_tridiagonal
from scipy.spatial.transform import Rotation
from scipy.special import ellipk, erfc

# ---------- inputs: rough typical values for Si-CH3 in SiCOH films ----------
V3 = 0.07                      # eV
bond_CH = 1.09                 # angstrom
angle_SiCH = 111.0             # degrees
V3_low, V3_high = 0.05, 0.09   # eV, rough range
T_use, T_cure = 300.0, 673.0   # K
sixfold_ratio = 0.01           # V6/V3, assumed
bond_SiO, angle_CSiO, mass_O = 1.63, 109.5, 16.0   # angstrom, degrees, u
frame_quantum = 0.05           # eV, assumed torsional quantum of held frame

mass_H = (sc.m_p + sc.m_e) / sc.atomic_mass
hbar2 = sc.hbar**2 / (sc.atomic_mass * sc.angstrom**2 * sc.e)  # eV u A^2
k_B = sc.k / sc.e                                              # eV/K


def potential(phi, barrier=V3):
    return 0.5 * barrier * (1 - np.cos(3 * phi))


# ---------- formulas ----------
radius = bond_CH * np.sin(np.radians(angle_SiCH))
inertia = 3 * mass_H * radius**2
B = hbar2 / (2 * inertia)
stiffness = 4.5 * V3


def torsion_quantum(barrier):
    return 3 * np.sqrt(barrier * hbar2 / (2 * inertia))


quantum = torsion_quantum(V3)
omega = quantum * sc.e / sc.hbar
wavenumber = omega / (2 * np.pi * sc.c) / 100

# ---------- inertia from Cartesian atoms turned about the Si-C axis ----------
alpha = np.radians(angle_SiCH)
carbon = np.array([0.0, 0.0, 1.87])        # silicon at the origin
atoms, masses = [carbon], [12.0]
for turn in (0.0, 2 * np.pi / 3, 4 * np.pi / 3):
    direction = np.array([np.sin(alpha) * np.cos(turn),
                          np.sin(alpha) * np.sin(turn), -np.cos(alpha)])
    atoms.append(carbon + bond_CH * direction)
    masses.append(mass_H)
atoms, masses = np.array(atoms), np.array(masses)
to_Si, to_H = -carbon, atoms[1] - carbon
cos_angle = to_Si @ to_H / np.linalg.norm(to_Si) / np.linalg.norm(to_H)
assert abs(np.degrees(np.arccos(cos_angle)) - angle_SiCH) < 1e-9
step = 1e-4
plus = Rotation.from_rotvec([0, 0, step]).apply(atoms)
minus = Rotation.from_rotvec([0, 0, -step]).apply(atoms)
velocity = (plus - minus) / (2 * step)     # for unit angular velocity
inertia_atoms = np.sum(masses * np.sum(velocity**2, axis=1))
assert abs(inertia_atoms / inertia - 1) < 1e-6

# ---------- expansion of the potential from numerical derivatives ----------
series = mp.taylor(lambda x: V3 / 2 * (1 - mp.cos(3 * x)), 0, 4)
expected = [0, 0, 9 * V3 / 4, 0, -27 * V3 / 16]
assert all(abs(a - b) < 1e-8 for a, b in zip(series, expected))
assert abs(2 * series[2] - stiffness) < 1e-8
grid = np.linspace(0, 2 * np.pi, 6001)
assert abs(np.ptp(potential(grid)) - V3) < 1e-6
curvature_six = mp.diff(
    lambda x: V3 / 2 * (1 - mp.cos(3 * x))
    + sixfold_ratio * V3 / 2 * (1 - mp.cos(6 * x)), 0, 2)
sixfold_factor = np.sqrt(1 + 4 * sixfold_ratio)
assert abs(float(mp.sqrt(curvature_six / stiffness)) - sixfold_factor) < 1e-7


# ---------- frequency from the full nonlinear motion ----------
def frequency_from_motion(amplitude, barrier):
    h = 1e-4

    def rates(t, y):
        slope = (potential(y[0] + h, barrier)
                 - potential(y[0] - h, barrier)) / (2 * h)
        return [y[1], -slope * 2 * B]

    def crossing(t, y):
        return y[0]
    crossing.terminal = True
    run = solve_ivp(rates, (0, 1e4), [amplitude, 0.0], events=crossing,
                    method="DOP853", rtol=1e-10, atol=1e-12)
    return (np.pi / 2) / run.t_events[0][0]


for barrier in (V3_low, V3, V3_high):
    # at amplitude 0.01 rad the anharmonic drop is about 6e-5
    moved = frequency_from_motion(0.01, barrier)
    assert abs(moved / torsion_quantum(barrier) - 1) < 1e-4
swing = np.radians(20.0)
swing_ratio = frequency_from_motion(swing, V3) / quantum
assert abs(swing_ratio - np.pi / 2 / ellipk(np.sin(1.5 * swing)**2)) < 1e-6


# ---------- quantum levels of the hindered rotor ----------
def levels(barrier, rot_const, kmax, sigma):
    """Levels with angular momenta m = 3k + sigma, |k| <= kmax."""
    m = 3 * np.arange(-kmax, kmax + 1) + sigma
    return eigh_tridiagonal(rot_const * m**2 + barrier / 2,
                            np.full(2 * kmax, -barrier / 4),
                            eigvals_only=True)


def spacing(barrier, kmax=40):
    """0-1 spacing between the centres of the three-fold level groups."""
    A = levels(barrier, B, kmax, 0)
    E = levels(barrier, B, kmax, 1)
    centre = (A[:2] + 2 * E[:2]) / 3
    return centre[1] - centre[0]


level_A, level_E = levels(V3, B, 40, 0), levels(V3, B, 40, 1)
# second representation: values of the wave function on an angular grid
n_grid = 121
angles = 2 * np.pi * np.arange(n_grid) / n_grid
m_all = np.arange(-60, 61)
waves = np.exp(1j * np.outer(angles, m_all)) / np.sqrt(n_grid)
kinetic = ((waves * (B * m_all**2)) @ waves.conj().T).real
grid_levels = eigvalsh(kinetic + np.diag(potential(angles)))[:6]
block_levels = np.sort([level_A[0], level_E[0], level_E[0],
                        level_A[1], level_E[1], level_E[1]])
assert np.max(np.abs(grid_levels - block_levels)) < 1e-11

exact_spacing = spacing(V3)
basis_shift = abs(exact_spacing - spacing(V3, kmax=6))
assert basis_shift < 1e-6
tunnel_0 = level_E[0] - level_A[0]
tunnel_1 = abs(level_E[1] - level_A[1])
assert 0 < tunnel_0 < tunnel_1 < 0.01 * quantum

# quartic correction -9B/4: sharp in a tall barrier, fair in the example
tall = 400 * V3
assert abs((spacing(tall) - torsion_quantum(tall)) / B + 2.25) < 0.02
quartic_shift = -2.25 * B
# the next order is of size B sqrt(B/V3), a few tenths of B here
assert abs(exact_spacing - quantum - quartic_shift) < 0.35 * B

# ---------- angular spread ----------
zero_point_sq = B / quantum
dV = 1e-3 * tall
energy_slope = (levels(tall + dV, B, 40, 0)[0]
                - levels(tall - dV, B, 40, 0)[0]) / (2 * dV)
# the slope is the mean of (1 - cos 3phi)/2, close to (9/4)<phi^2>
assert abs(energy_slope / (2.25 * B / torsion_quantum(tall)) - 1) < 0.01
n = np.arange(400)
weights = np.exp(-n * quantum / (k_B * T_use))
thermal_sq = zero_point_sq * np.sum((2 * n + 1) * weights) / np.sum(weights)
assert abs(thermal_sq * np.tanh(quantum / (2 * k_B * T_use))
           / zero_point_sq - 1) < 1e-9


# ---------- share of rotors above the barrier ----------
def share_above(rot_const, temperature, kmax):
    A = levels(V3, rot_const, kmax, 0)
    E = levels(V3, rot_const, kmax, 1)
    energy = np.concatenate([A, E, E])
    w = np.exp(-(energy - energy.min()) / (k_B * temperature))
    return np.sum(w[energy > V3]) / np.sum(w)


def share_above_classical(temperature):
    kT = k_B * temperature
    top = quad(lambda x: np.exp(-potential(x) / kT)
               * erfc(np.sqrt(max(V3 - potential(x), 0) / kT)),
               0, np.pi / 3)[0]
    return top / quad(lambda x: np.exp(-potential(x) / kT), 0, np.pi / 3)[0]


for temperature in (T_use, T_cure):
    # a rotor 100 times heavier is nearly classical; level spacing remains
    heavy = share_above(B / 100, temperature, 250)
    assert abs(heavy - share_above_classical(temperature)) < 0.01
share_use = share_above(B, T_use, 40)
share_cure = share_above(B, T_cure, 40)

# ---------- motion of the frame (SiO3 unit) ----------
inertia_frame = 3 * mass_O * (bond_SiO * np.sin(np.radians(angle_CSiO)))**2
mass_matrix = np.diag([inertia, inertia_frame]) / hbar2


def two_rotor(frame_stiffness):
    springs = np.array([[stiffness, -stiffness],
                        [-stiffness, stiffness + frame_stiffness]])
    return eigh(springs, mass_matrix, eigvals_only=True)


free_factor = np.sqrt(1 + inertia / inertia_frame)
assert abs(np.sqrt(two_rotor(0.0)[1]) / quantum - free_factor) < 1e-9
held = two_rotor(mass_matrix[1, 1] * frame_quantum**2)
held_factor = np.sqrt(held[0]) / quantum
assert held_factor < 1 < free_factor

# ---------- printed numbers ----------
print(f"Input barrier V3 (rough): {V3:.2f} eV")
print(f"Input C-H length (rough): {bond_CH:.2f} angstrom")
print(f"Input Si-C-H angle (rough): {angle_SiCH:.0f} degrees")
print(f"Hydrogen mass: {mass_H:.5f} u")
print(f"hbar^2 in working units: {hbar2:.7f} eV u angstrom^2")
print(f"Distance of H from axis d: {radius:.4f} angstrom")
print(f"Moment of inertia I, formula: {inertia:.4f} u angstrom^2")
print(f"Moment of inertia I, from atoms: {inertia_atoms:.4f} u angstrom^2")
print(f"Rotational constant B: {B:.4e} eV")
print(f"Torsional stiffness k = 9 V3/2: {stiffness:.4f} eV/rad^2")
print(f"Torsional quantum hbar omega: {quantum:.5f} eV")
print(f"Angular frequency omega: {omega:.4e} rad/s")
print(f"Wavenumber: {wavenumber:.1f} cm^-1")
print(f"Quantum for V3 = {V3_low:.2f} eV: {torsion_quantum(V3_low):.5f} eV")
print(f"Quantum for V3 = {V3_high:.2f} eV: {torsion_quantum(V3_high):.5f} eV")
print(f"Frequency ratio at 20 degree swing, full motion: {swing_ratio:.4f}")
print(f"Quartic shift of 0-1 spacing, -9B/4: {quartic_shift:.5f} eV")
print(f"Harmonic plus quartic spacing: {quantum + quartic_shift:.5f} eV")
print(f"0-1 spacing by diagonalization: {exact_spacing:.5f} eV")
print(f"Harmonic overestimate of spacing: "
      f"{100 * (quantum / exact_spacing - 1):.1f} percent")
print(f"Basis shift of spacing, 13 to 81 functions: {basis_shift:.1e} eV")
print(f"Tunnel splitting, ground level: {tunnel_0:.2e} eV")
print(f"Tunnel splitting, first excited level: {tunnel_1:.2e} eV")
print(f"Zero-point rms angle, harmonic: "
      f"{np.degrees(np.sqrt(zero_point_sq)):.1f} degrees")
print(f"Rms angle at {T_use:.0f} K, harmonic: "
      f"{np.degrees(np.sqrt(thermal_sq)):.1f} degrees")
print(f"Thermal energy kT at {T_use:.0f} K: {k_B * T_use:.4f} eV")
print(f"Thermal energy kT at {T_cure:.0f} K: {k_B * T_cure:.4f} eV")
print(f"Share above barrier at {T_use:.0f} K: {100 * share_use:.1f} percent")
print(f"Share above barrier at {T_cure:.0f} K: {100 * share_cure:.1f} percent")
print(f"Assumed sixfold term V6/V3: {100 * sixfold_ratio:.0f} percent")
print(f"Frequency shift from sixfold term: "
      f"{100 * (sixfold_factor - 1):+.2f} percent")
print(f"Input Si-O length (rough): {bond_SiO:.2f} angstrom")
print(f"Input C-Si-O angle (rough): {angle_CSiO:.1f} degrees")
print(f"Input oxygen mass (rounded): {mass_O:.0f} u")
print(f"Frame inertia I_F of SiO3: {inertia_frame:.1f} u angstrom^2")
print(f"Frequency shift, free frame: {100 * (free_factor - 1):+.2f} percent")
print(f"Assumed quantum of held frame: {frame_quantum:.2f} eV")
print(f"Frequency shift, held frame: {100 * (held_factor - 1):+.2f} percent")
print("success")
```

Printed output:

```
Input barrier V3 (rough): 0.07 eV
Input C-H length (rough): 1.09 angstrom
Input Si-C-H angle (rough): 111 degrees
Hydrogen mass: 1.00783 u
hbar^2 in working units: 0.0041802 eV u angstrom^2
Distance of H from axis d: 1.0176 angstrom
Moment of inertia I, formula: 3.1309 u angstrom^2
Moment of inertia I, from atoms: 3.1309 u angstrom^2
Rotational constant B: 6.6757e-04 eV
Torsional stiffness k = 9 V3/2: 0.3150 eV/rad^2
Torsional quantum hbar omega: 0.02051 eV
Angular frequency omega: 3.1157e+13 rad/s
Wavenumber: 165.4 cm^-1
Quantum for V3 = 0.05 eV: 0.01733 eV
Quantum for V3 = 0.09 eV: 0.02325 eV
Frequency ratio at 20 degree swing, full motion: 0.9318
Quartic shift of 0-1 spacing, -9B/4: -0.00150 eV
Harmonic plus quartic spacing: 0.01901 eV
0-1 spacing by diagonalization: 0.01887 eV
Harmonic overestimate of spacing: 8.7 percent
Basis shift of spacing, 13 to 81 functions: 1.7e-10 eV
Tunnel splitting, ground level: 1.99e-07 eV
Tunnel splitting, first excited level: 8.73e-06 eV
Zero-point rms angle, harmonic: 10.3 degrees
Rms angle at 300 K, harmonic: 16.8 degrees
Thermal energy kT at 300 K: 0.0259 eV
Thermal energy kT at 673 K: 0.0580 eV
Share above barrier at 300 K: 8.0 percent
Share above barrier at 673 K: 28.1 percent
Assumed sixfold term V6/V3: 1 percent
Frequency shift from sixfold term: +1.98 percent
Input Si-O length (rough): 1.63 angstrom
Input C-Si-O angle (rough): 109.5 degrees
Input oxygen mass (rounded): 16 u
Frame inertia I_F of SiO3: 113.3 u angstrom^2
Frequency shift, free frame: +1.37 percent
Assumed quantum of held frame: 0.05 eV
Frequency shift, held frame: -0.28 percent
success
```
